# Anisotropic multivalley conductivity and the transport tensor of 4H-SiC: test program

```python
"""
Result under test: for parabolic valleys and a relaxation time tau(E),
    sigma_valley = e^2 n_valley <<tau>> A,   A = inverse effective-mass tensor.
Three equally filled M valleys of a 6mm crystal (4H-SiC geometry) give
    sigma = diag(s_perp, s_perp, s_par),
    1/m_perp = (1/m_MG + 1/m_MK)/2,   m_par = m_ML.
x: direction M-Gamma of valley 1, y: its direction M-K, z: c axis (M-L).
<<tau>>: transport average of tau; eta: Fermi level over kT from the minimum.
Dimensionless tests use hbar = kT = free-electron mass = 1, tau = E**(-1/2).
The model masses are round numbers, not the masses of 4H-SiC. They give
sigma_perp > sigma_par; masses usually quoted for 4H-SiC give the reverse.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, gamma


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0.0], [s, c, 0.0], [0.0, 0.0, 1.0]])


def k_space_sums(A, eta, step=0.12, half_points=60):
    """Density and conductivity/e^2 of one valley, straight from k space."""
    axis = (np.arange(-half_points, half_points) + 0.5) * step
    k = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
    v = A @ k
    energy = 0.5 * np.sum(k * v, axis=0)
    f = expit(eta - energy)
    measure = 2 * step**3 / (2 * np.pi)**3
    weight = f * (1 - f) / np.sqrt(energy)
    return measure * f.sum(), measure * (v * weight) @ v.T


def energy_integrals(eta):
    """Integral of sqrt(E) f, and <<tau>> for tau = E**(-1/2)."""
    number = quad(lambda E: np.sqrt(E) * expit(eta - E), 0, 60, limit=200)[0]
    flow = quad(lambda E: E * expit(eta - E) * expit(E - eta),
                0, 60, limit=200)[0]
    return number, 2 * flow / (3 * number)


# --- one valley with a general, non-diagonal inverse-mass tensor ---
A_general = np.array([[2.0, 0.6, -0.4], [0.6, 3.0, 0.5], [-0.4, 0.5, 1.5]])
eta_test = 1.0
n_grid, sigma_grid = k_space_sums(A_general, eta_test)
number_integral, tau_average = energy_integrals(eta_test)
density_prefactor = 2 * 4 * np.pi * np.sqrt(2) / (2 * np.pi)**3
n_formula = density_prefactor * number_integral / np.sqrt(
    np.linalg.det(A_general))
sigma_formula = n_formula * tau_average * A_general
general_error = np.max(np.abs(sigma_grid - sigma_formula)) / np.max(
    np.abs(sigma_formula))
assert abs(n_grid / n_formula - 1) < 1e-3
assert general_error < 2e-3  # grid error from the kink at zero energy

# --- valley count and allowed tensors from explicit 6mm operations ---
mirror = np.diag([1.0, -1.0, 1.0])
group = [rotation(j * np.pi / 3) @ m
         for j in range(6) for m in (np.eye(3), mirror)]
M_point = np.array([1.0, 0.0, 0.0])
recip = np.array([[2.0, 1.0], [0.0, np.sqrt(3.0)]])  # columns b1, b2


def equivalent(k1, k2):
    c = np.linalg.solve(recip, (k1 - k2)[:2])
    return np.allclose(c, np.round(c), atol=1e-9)


star = []
for g in group:
    image = g @ M_point
    if not any(equivalent(image, old) for old in star):
        star.append(image)
little_group = [g for g in group if equivalent(g @ M_point, M_point)]


def invariant_projector(operations):
    return sum(np.kron(g, g) for g in operations) / len(operations)


P_valley = invariant_projector(little_group)
P_crystal = invariant_projector(group)
free_valley = np.linalg.matrix_rank(P_valley, tol=1e-9)
free_crystal = np.linalg.matrix_rank(P_crystal, tol=1e-9)
allowed_A = (P_valley @ A_general.ravel()).reshape(3, 3)
assert len(star) == 3 and len(little_group) == 4
assert free_valley == 3 and free_crystal == 2
assert np.allclose(allowed_A, np.diag(np.diag(A_general)), atol=1e-12)

# --- symbolic threefold average of an arbitrary valley tensor ---
s = sp.Matrix(3, 3, sp.symbols("s0:9"))
c3, s3 = -sp.Rational(1, 2), sp.sqrt(3) / 2
R3 = sp.Matrix([[c3, -s3, 0], [s3, c3, 0], [0, 0, 1]])
mean_s = (s + R3 * s * R3.T + R3**2 * s * (R3**2).T) / 3
a = (s[0, 0] + s[1, 1]) / 2
b = (s[0, 1] - s[1, 0]) / 2
expected = sp.Matrix([[a, b, 0], [-b, a, 0], [0, 0, s[2, 2]]])
assert (mean_s - expected).applyfunc(sp.simplify) == sp.zeros(3, 3)
my = sp.diag(1, -1, 1)
mirror_mean = (expected + my * expected * my.T) / 2
assert sp.simplify(mirror_mean[0, 1]) == 0

# --- model masses and their valley average ---
masses = np.array([0.8, 0.2, 0.4])  # M-Gamma, M-K, M-L
A_model = np.diag(1 / masses)
turns = [rotation(2 * np.pi * j / 3) for j in range(3)]
valley_A = [R @ A_model @ R.T for R in turns]
A_mean = sum(valley_A) / 3
m_perp = 2 / (1 / masses[0] + 1 / masses[1])
m_par = masses[2]
ratio_mass = m_par / m_perp
assert np.allclose(A_mean, np.diag([1 / m_perp, 1 / m_perp, 1 / m_par]))

# --- coupled valleys: full collision operator on one energy shell ---


def shell_conductivity(kind, n_theta=10, valley1_factor=1.0):
    """Conductivity up to a factor; kind is 'uniform' or 'screened'.
    Wave numbers in units of Gamma-M; screening wave number 0.15.
    'screened' is a model with enhanced intervalley scattering, not the
    scattering of the worked example; its ratio depends on the pocket size
    and on the reciprocal-lattice vectors kept."""
    x, wx = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * (np.arange(2 * n_theta) + 0.5) / (2 * n_theta)
    X, PHI = np.meshgrid(x, phi, indexing="ij")
    rho = np.sqrt(1 - X**2)
    sphere = np.array([rho * np.cos(PHI), rho * np.sin(PHI), X]).reshape(3, -1)
    w1 = np.repeat(wx, 2 * n_theta) / (4 * n_theta)
    q = 0.15 * np.sqrt(masses / 0.4)[:, None] * sphere
    v1 = sphere / np.sqrt(masses)[:, None]
    k = np.hstack([R @ (q + M_point[:, None]) for R in turns])
    v = np.hstack([R @ v1 for R in turns])
    w = np.tile(w1, 3)
    label = np.repeat(np.arange(3), w1.size)
    if kind == "uniform":
        W = np.ones((w.size, w.size))
    else:
        W = np.zeros((w.size, w.size))
        dk = [k[i][:, None] - k[i][None, :] for i in range(3)]
        for i in range(-3, 4):
            for j in range(-3, 4):
                G = recip @ np.array([i, j])
                if np.linalg.norm(G) < 4.1:
                    d2 = (dk[0] + G[0])**2 + (dk[1] + G[1])**2 + dk[2]**2
                    W += 1 / (d2 + 0.15**2)**2
        # stronger intervalley transitions, so that the coupling matters
        W[label[:, None] != label[None, :]] *= 100
    first = label == 0
    W[np.ix_(first, first)] *= valley1_factor
    collision = np.diag(W @ w) - W * w[None, :]
    # the added rank-one term fixes the conserved particle number
    collision += np.mean(W) * np.outer(np.ones(w.size), w)
    g = np.linalg.solve(collision, v.T)
    return (v * w) @ g


def in_plane_anisotropy(t):
    return (t[0, 0] - t[1, 1]) / (t[0, 0] + t[1, 1])


def perp_over_par(t):
    return 0.5 * (t[0, 0] + t[1, 1]) / t[2, 2]


shell_uniform = shell_conductivity("uniform")
shell_screened = shell_conductivity("screened")
shell_fine = shell_conductivity("screened", n_theta=14)
shell_broken = shell_conductivity("screened", valley1_factor=3.0)
ratio_uniform = perp_over_par(shell_uniform)
ratio_screened = perp_over_par(shell_fine)
assert abs(ratio_uniform / ratio_mass - 1) < 1e-9
assert abs(perp_over_par(shell_screened) / ratio_screened - 1) < 1e-3
assert abs(ratio_screened / ratio_mass - 1) > 0.02
for tensor in (shell_screened, shell_fine):
    off_diagonal = tensor - np.diag(np.diag(tensor))
    assert np.max(np.abs(off_diagonal)) < 1e-8 * tensor[2, 2]
    assert abs(in_plane_anisotropy(tensor)) < 1e-8
assert abs(in_plane_anisotropy(shell_broken)) > 1e-2

# --- worked example in physical units ---
T = 300.0
n_cm3 = 1e17
tau0_ps = 0.1
exponent = -0.5
kT = const.k * T
tau_factor = gamma(2.5 + exponent) / gamma(2.5)
tau_ps = tau0_ps * tau_factor
m_d = np.prod(masses)**(1 / 3)
Nc_cm3 = 1e-6 * 3 * 2 * (
    m_d * const.m_e * kT / (2 * np.pi * const.hbar**2))**1.5
eta_model = np.log(n_cm3 / Nc_cm3)
assert abs(energy_integrals(eta_model)[1] / tau_factor - 1) < 5e-3
mobility_unit = 1e4 * const.e * tau_ps * 1e-12 / const.m_e  # cm^2/(V s)
mu_perp, mu_par = mobility_unit / m_perp, mobility_unit / m_par
sigma_unit = n_cm3 * const.e * mobility_unit  # S/cm
sigma_perp, sigma_par = sigma_unit / m_perp, sigma_unit / m_par

# --- one valley lowered: populations and in-plane anisotropy ---
shift_meV = 10.0
shift = shift_meV * 1e-3 * const.e / kT
p1 = np.exp(shift) / (np.exp(shift) + 2)
delta = 1 / masses[0] - 1 / masses[1]
difference = delta * (3 * p1 - 1) / 2
sigma_xx = sigma_unit * (1 / m_perp + difference / 2)
sigma_yy = sigma_unit * (1 / m_perp - difference / 2)
anisotropy_formula = difference * m_perp / 2
low_eta = -6.0
sums = [k_space_sums(A, low_eta + (shift if j == 0 else 0.0))
        for j, A in enumerate(valley_A)]
p1_grid = sums[0][0] / sum(item[0] for item in sums)
anisotropy_grid = in_plane_anisotropy(sum(item[1] for item in sums))
assert abs(p1_grid - p1) < 1e-3
assert abs(anisotropy_grid - anisotropy_formula) < 1e-3

# --- in-plane masses recovered from transport and density of states ---
n_one = k_space_sums(A_model, low_eta)[0]
n_unit_mass = density_prefactor * energy_integrals(low_eta)[0]
m_d_grid = (n_one / n_unit_mass)**(2 / 3)
assert abs(m_d_grid / m_d - 1) < 1e-3
product = m_d_grid**3 * A_mean[2, 2]
total = 2 * product * A_mean[0, 0]
recovered = np.sort(np.roots([1.0, -total, product]).real)
assert np.allclose(recovered, np.sort(masses[:2]), rtol=3e-3)
m_perp_limit = np.sqrt(m_d**3 / m_par)
random_masses = np.random.default_rng(4).uniform(0.05, 3.0, (2000, 3))
for trial in random_masses:
    mean = sum(R @ np.diag(1 / trial) @ R.T for R in turns) / 3
    assert 1 / (mean[0, 0]**2 * mean[2, 2]) <= np.prod(trial) * (1 + 1e-12)

# --- current tilted from the c axis ---
tilt_deg = 4.0
tilt = np.radians(tilt_deg)
direction = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
field = np.linalg.solve(sigma_unit * A_mean, direction)
rho_tilt = np.cos(tilt)**2 / sigma_par + np.sin(tilt)**2 / sigma_perp
assert abs(direction @ field / rho_tilt - 1) < 1e-12
transverse = np.linalg.norm(field - direction * (direction @ field))

print(f"general tensor, largest relative grid deviation: {general_error:.1e}")
print(f"operations in 6mm: {len(group)}")
print(f"operations keeping M: {len(little_group)}")
print(f"number of M valleys: {len(star)}")
print(f"free components, one valley: {free_valley}")
print(f"free components, whole crystal: {free_crystal}")
print(f"mass M-Gamma: {masses[0]:.3f} m0")
print(f"mass M-K: {masses[1]:.3f} m0")
print(f"mass M-L: {masses[2]:.3f} m0")
print(f"m_perp: {m_perp:.4f} m0")
print(f"m_par: {m_par:.4f} m0")
print(f"density-of-states mass, one valley: {m_d:.4f} m0")
print(f"sigma_perp/sigma_par, mass formula: {ratio_mass:.4f}")
print(f"same ratio, uniform scattering operator: {ratio_uniform:.4f}")
print(f"same ratio, screened model operator: {ratio_screened:.4f}")
print("in-plane anisotropy (xx-yy)/(xx+yy), screened, equal valleys: "
      f"{abs(in_plane_anisotropy(shell_fine)):.1e} (absolute value)")
print("same anisotropy, valley-1 internal scattering x3: "
      f"{in_plane_anisotropy(shell_broken):.4f}")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {1e3 * kT / const.e:.3f} meV")
print(f"electron density: {n_cm3:.2e} cm^-3")
print(f"effective density of states, 3 valleys: {Nc_cm3:.3e} cm^-3")
print(f"n/Nc: {n_cm3 / Nc_cm3:.5f}")
print(f"tau0: {tau0_ps:.3f} ps")
print(f"energy exponent r: {exponent:.1f}")
print(f"<<tau>>/tau0: {tau_factor:.4f}")
print(f"<<tau>>: {tau_ps:.5f} ps")
print(f"mobility perp: {mu_perp:.1f} cm^2/(V s)")
print(f"mobility par: {mu_par:.1f} cm^2/(V s)")
print(f"sigma_perp: {sigma_perp:.3f} S/cm = {100 * sigma_perp:.1f} S/m")
print(f"sigma_par: {sigma_par:.3f} S/cm = {100 * sigma_par:.1f} S/m")
print(f"lowering of valley 1: {shift_meV:.1f} meV")
print(f"population fraction of valley 1: {p1:.4f}")
print(f"sigma_xx with lowered valley: {sigma_xx:.3f} S/cm")
print(f"sigma_yy with lowered valley: {sigma_yy:.3f} S/cm")
print(f"in-plane anisotropy, formula: {anisotropy_formula:.4f}")
print(f"in-plane anisotropy, k-space sum: {anisotropy_grid:.4f}")
print(f"product of in-plane masses P: {product:.4f} m0^2")
print(f"sum of in-plane masses S: {total:.4f} m0")
print(f"recovered masses: {recovered[0]:.4f} and {recovered[1]:.4f} m0")
print(f"largest m_perp allowed by m_d and m_par: {m_perp_limit:.4f} m0")
print(f"current tilt from c axis: {tilt_deg:.1f} degrees")
print(f"resistivity along c: {1 / sigma_par:.5f} ohm cm")
print(f"resistivity at tilt: {rho_tilt:.5f} ohm cm")
print(f"relative change at tilt: {100 * (rho_tilt * sigma_par - 1):.3f} %")
print(f"transverse/longitudinal field at tilt: {transverse / rho_tilt:.5f}")
print("finished without a failed check")
```

Output:

```
general tensor, largest relative grid deviation: 1.1e-06
operations in 6mm: 12
operations keeping M: 4
number of M valleys: 3
free components, one valley: 3
free components, whole crystal: 2
mass M-Gamma: 0.800 m0
mass M-K: 0.200 m0
mass M-L: 0.400 m0
m_perp: 0.3200 m0
m_par: 0.4000 m0
density-of-states mass, one valley: 0.4000 m0
sigma_perp/sigma_par, mass formula: 1.2500
same ratio, uniform scattering operator: 1.2500
same ratio, screened model operator: 1.1017
in-plane anisotropy (xx-yy)/(xx+yy), screened, equal valleys: 2.0e-16 (absolute value)
same anisotropy, valley-1 internal scattering x3: 0.0892
temperature: 300 K
thermal energy kT: 25.852 meV
electron density: 1.00e+17 cm^-3
effective density of states, 3 valleys: 1.905e+19 cm^-3
n/Nc: 0.00525
tau0: 0.100 ps
energy exponent r: -0.5
<<tau>>/tau0: 0.7523
<<tau>>: 0.07523 ps
mobility perp: 413.5 cm^2/(V s)
mobility par: 330.8 cm^2/(V s)
sigma_perp: 6.624 S/cm = 662.4 S/m
sigma_par: 5.300 S/cm = 530.0 S/m
lowering of valley 1: 10.0 meV
population fraction of valley 1: 0.4240
sigma_xx with lowered valley: 6.084 S/cm
sigma_yy with lowered valley: 7.165 S/cm
in-plane anisotropy, formula: -0.0816
in-plane anisotropy, k-space sum: -0.0815
product of in-plane masses P: 0.1600 m0^2
sum of in-plane masses S: 1.0000 m0
recovered masses: 0.2000 and 0.8000 m0
largest m_perp allowed by m_d and m_par: 0.4000 m0
current tilt from c axis: 4.0 degrees
resistivity along c: 0.18870 ohm cm
resistivity at tilt: 0.18851 ohm cm
relative change at tilt: -0.097 %
transverse/longitudinal field at tilt: 0.01393
finished without a failed check
```
